## Mass transfer to a rotating disc at large Schmidt number

### Premises and conventions

A flat disc lies in the plane $z=0$ and turns about the $z$ axis with angular speed $\omega$, in radians per unit time. Gas fills the half-space $z>0$. The cylindrical velocity components are $u$ (radial), $v$ (azimuthal) and $w$ (axial, positive away from the disc). The derivation uses these premises:

1. The flow is steady, laminar and axisymmetric. The disc is treated as infinite in radius.
2. The density $\rho$, the kinematic viscosity $\nu$ and the diffusion coefficient $D$ of the precursor in the carrier gas are constants. Gravity is absorbed into the pressure $P$.
3. Far from the disc the gas does not rotate and has no radial velocity. It enters at the axial speed that the disc itself draws in.
4. The precursor is dilute, so its consumption produces no net gas velocity at the surface. It does not react in the gas, and thermal diffusion is left out.
5. The precursor concentration $c$ tends to a uniform value $c_\infty$ far from the disc. The surface consumes each arriving molecule instantaneously, so $c=0$ at $z=0$.
6. The Schmidt number $\mathrm{Sc}=\nu/D$ is large.

The mass-transfer coefficient $k$ is defined by the flux $j$ into the surface, counted positive toward the disc:

$$j=D\left.\frac{\partial c}{\partial z}\right|_{z=0}=k\,c_\infty. \tag{1}$$

The flux is purely diffusive at the surface because $w=0$ there.

### Reduction of the flow to ordinary differential equations

Introduce the scaled height and velocities

$$\zeta=z\sqrt{\omega/\nu},\qquad u=r\omega F(\zeta),\qquad v=r\omega G(\zeta),\qquad w=\sqrt{\nu\omega}\,H(\zeta). \tag{2}$$

Primes denote derivatives with respect to the argument of a function. Continuity reads

$$\frac1r\frac{\partial(ru)}{\partial r}+\frac{\partial w}{\partial z}=2\omega F+\omega H'=0 .$$

For the pressure, the axial momentum equation is

$$w\frac{dw}{dz}=-\frac1\rho\frac{\partial P}{\partial z}+\nu\frac{d^2w}{dz^2}.$$

Hence $\partial P/\partial z$ depends on $z$ alone, and $\partial P/\partial r$ cannot vary with $z$. Far from the disc the radial and azimuthal velocities vanish, so $\partial P/\partial r=0$ there and therefore at every height.

The radial momentum equation is then

$$u\frac{\partial u}{\partial r}+w\frac{\partial u}{\partial z}-\frac{v^2}{r}
=\nu\left(\frac{\partial^2u}{\partial r^2}+\frac1r\frac{\partial u}{\partial r}-\frac{u}{r^2}+\frac{\partial^2u}{\partial z^2}\right).$$

Because $u$ is proportional to $r$, the first three viscous terms sum to zero. Division by $r\omega^2$ leaves an equation in $\zeta$. The azimuthal equation has the same viscous operator, and its inertial terms are $u\,\partial v/\partial r+w\,\partial v/\partial z+uv/r$. Together,

$$H'=-2F,\qquad F''=F^2-G^2+HF',\qquad G''=2FG+HG'. \tag{3}$$

No slip, the impermeable surface and the far condition give

$$F(0)=0,\quad G(0)=1,\quad H(0)=0,\qquad F(\infty)=G(\infty)=0. \tag{4}$$

We take the solution with outward flow, $F>0$ for $\zeta>0$. Then $H'=-2F<0$, so $H$ is negative for $\zeta>0$ and decreases: gas moves toward the disc. Its limit is written $H(\infty)=-\kappa$.

### Flow near the surface

Let $a=F'(0)$. At $\zeta=0$ the second equation of (3) gives $F''(0)=-1$. Taylor expansion and integration of $H'=-2F$ yield

$$F=a\zeta-\tfrac12\zeta^2+O(\zeta^3),\qquad H=-a\zeta^2+\tfrac13\zeta^3+O(\zeta^4). \tag{5}$$

The number $a$ depends on the whole boundary-value problem, and it is computed as follows. Map the half-line to a finite interval with $\xi=e^{-\kappa\zeta}$ and write

$$F=\kappa^2\xi p(\xi),\qquad G=\kappa^2\xi q(\xi),\qquad H=\kappa\,[-1+\xi r(\xi)].$$

In these three expressions and the equations below, $r(\xi)$ is a function and not the radius. Since $d/d\zeta=-\kappa\xi\,d/d\xi$, the continuity equation becomes $p=\tfrac12(\xi r)'$. For the radial equation,

$$F''=\kappa^4\left[\xi(\xi p)'+\xi^2(\xi p)''\right],\qquad
HF'=\kappa^4\left[\xi(\xi p)'-\xi^2r(\xi p)'\right].$$

The terms with a single factor $\xi$ cancel. The azimuthal equation is treated alike, and division by $\kappa^4\xi^2$ gives

$$(\xi p)''=p^2-q^2-r(\xi p)',\qquad (\xi q)''=2pq-r(\xi q)'. \tag{6}$$

We seek functions regular at $\xi=0$, which makes $F$ and $G$ vanish as $\zeta\to\infty$. The surface lies at $\xi=1$, where (4) requires $r=1$, $p=0$ and $q=\kappa^{-2}$. From $p=\tfrac12(r+\xi r')$ the condition $p(1)=0$ means $r'(1)=-1$. Both conditions on $r$ hold identically if

$$r=2-\xi+(1-\xi)^2s(\xi).$$

Let $s$ and $q$ be polynomials of degree 7. Their sixteen coefficients follow from imposing the two equations (6) at the eight points

$$\xi_m=\tfrac12\left[1-\cos\frac{(m+\frac12)\pi}{8}\right],\qquad m=0,\dots,7 .$$

Four Newton steps, started from $s=3/10$ and $q=3/2-\xi/5$, solve this algebraic system numerically. The constants wanted are

$$\kappa=q(1)^{-1/2},\qquad a=-\kappa^3p'(1),$$

and their values are $\kappa=0.8845$ and $a=0.5102$. The computed $p$ is positive at $\xi=1/10,2/10,\dots,9/10$, in accord with the chosen outward-flow solution.

An integral relation tests $a$. Integrate the radial equation in (3) from $0$ to $\infty$. The left side is $-a$. Integration by parts, with $HF=0$ at both ends, gives $\int_0^\infty HF'\,d\zeta=-\int_0^\infty H'F\,d\zeta=2\int_0^\infty F^2\,d\zeta$. Therefore

$$a=\int_0^\infty(G^2-3F^2)\,d\zeta. \tag{7}$$

Quadrature of the computed velocity profiles gives 0.5102 for the right side.

### Concentration and independence of radius

The precursor obeys

$$u\frac{\partial c}{\partial r}+\frac vr\frac{\partial c}{\partial\theta}+w\frac{\partial c}{\partial z}=D\nabla^2c .$$

The boundary values of $c$ do not depend on $r$ or $\theta$, and by (2) neither does $w$. A field $c=c_\infty\Theta(\zeta)$ therefore satisfies both the equation and the boundary conditions: its radial and azimuthal derivatives vanish, although $u$ and $v$ do not. Substitution gives

$$\Theta''=\mathrm{Sc}\,H\,\Theta',\qquad \Theta(0)=0,\quad\Theta(\infty)=1. \tag{8}$$

This is a first-order linear equation for $\Theta'$. Define

$$\Phi(\zeta)=-\int_0^\zeta H(\eta)\,d\eta .$$

Then $\Theta'(\zeta)=\Theta'(0)\,e^{-\mathrm{Sc}\,\Phi(\zeta)}$. A second integration with $\Theta(\infty)=1$ fixes the surface gradient:

$$\Theta'(0)=\frac1{I(\mathrm{Sc})},\qquad I(\mathrm{Sc})=\int_0^\infty e^{-\mathrm{Sc}\,\Phi(\zeta)}\,d\zeta .$$

The integral converges because $\Phi$ grows as $\kappa\zeta$ at large $\zeta$. With $\partial c/\partial z=c_\infty\sqrt{\omega/\nu}\,\Theta'$, definition (1) gives

$$k=\frac{D\sqrt{\omega/\nu}}{I(\mathrm{Sc})}. \tag{9}$$

Equation (9) contains no radius. It follows from premises 1 to 5 and does not yet use a large Schmidt number.

### Limit of large Schmidt number

Integration of (5) gives

$$\Phi(\zeta)=\tfrac13a\zeta^3-\tfrac1{12}\zeta^4+O(\zeta^5). \tag{10}$$

Choose a fixed $\zeta_0>0$ so small that $\Phi\ge a\zeta^3/6$ for $0\le\zeta\le\zeta_0$. This is possible because the cubic term leads in (10). Beyond $\zeta_0$ the function $-H$ increases, so

$$\Phi(\zeta)\ge\Phi(\zeta_0)+|H(\zeta_0)|(\zeta-\zeta_0).$$

The range $\zeta>\zeta_0$ hence contributes at most

$$\frac{e^{-\mathrm{Sc}\,\Phi(\zeta_0)}}{\mathrm{Sc}\,|H(\zeta_0)|},$$

which decays exponentially with $\mathrm{Sc}$. In the remaining range put $\zeta=\mathrm{Sc}^{-1/3}t$. The exponent becomes

$$-\mathrm{Sc}\,\Phi=-\tfrac13at^3+\tfrac1{12}\mathrm{Sc}^{-1/3}t^4+O(\mathrm{Sc}^{-2/3}t^5).$$

The integrand is bounded by $e^{-at^3/6}$, which is integrable and independent of $\mathrm{Sc}$. By dominated convergence the limit may be taken under the integral:

$$\lim_{\mathrm{Sc}\to\infty}\mathrm{Sc}^{1/3}I(\mathrm{Sc})=\int_0^\infty e^{-at^3/3}\,dt .$$

Set $y=at^3/3$. Then $t=(3y/a)^{1/3}$ and $dt=\tfrac13(3/a)^{1/3}y^{-2/3}dy$, so

$$\int_0^\infty e^{-at^3/3}\,dt=\frac13\left(\frac3a\right)^{1/3}\Gamma\!\left(\tfrac13\right)=\left(\frac3a\right)^{1/3}\Gamma\!\left(\tfrac43\right). \tag{11}$$

Insert this leading form of $I$ into (9):

$$k_{\mathrm L}=\frac{(a/3)^{1/3}}{\Gamma(4/3)}\,D\sqrt{\frac\omega\nu}\left(\frac\nu D\right)^{1/3}.$$

The exponent of $D$ is $1-\tfrac13=\tfrac23$, and that of $\nu$ is $-\tfrac12+\tfrac13=-\tfrac16$. With the computed $a$, the Levich coefficient is

$$\boxed{\,k_{\mathrm L}=0.620\,D^{2/3}\nu^{-1/6}\omega^{1/2}\,} \tag{12}$$

It is the leading term of $k$ as $\mathrm{Sc}\to\infty$. The flux $k_{\mathrm L}c_\infty$ is the same at every radius, and at fixed gas properties it grows as the square root of the rotation speed.

### First correction

The quartic term in (10) gives the next term of the expansion. Expanding the exponential to first order in $\mathrm{Sc}^{-1/3}$ adds

$$\frac{\mathrm{Sc}^{-1/3}}{12}\int_0^\infty t^4e^{-at^3/3}\,dt
=\frac{\mathrm{Sc}^{-1/3}}{36}\left(\frac3a\right)^{5/3}\Gamma\!\left(\tfrac53\right)$$

to the integral in (11). The substitution $y=at^3/3$ was used again. Dividing by (11) and taking the reciprocal,

$$k=k_{\mathrm L}\left[1-\varepsilon\,\mathrm{Sc}^{-1/3}+O(\mathrm{Sc}^{-2/3})\right],\qquad
\varepsilon=\frac1{12}\left(\frac3a\right)^{4/3}\frac{\Gamma(5/3)}{\Gamma(1/3)}=0.298. \tag{13}$$

The correction is negative because the inflow toward the disc is weaker than its leading quadratic form $-a\zeta^2$ when the cubic term of (5) is included. Its decay is as slow as $\mathrm{Sc}^{-1/3}$, so at a moderate Schmidt number the integral in (9) is evaluated directly.

For this evaluation use $\xi=e^{-\kappa\zeta}$ again. Since $d\zeta=-d\xi/(\kappa\xi)$,

$$-\Phi=\ln\xi+\int_\xi^1r(\eta)\,d\eta,$$

$$I(\mathrm{Sc})=\frac1\kappa\int_0^1\xi^{\mathrm{Sc}-1}\exp\!\left[\mathrm{Sc}\int_\xi^1r(\eta)\,d\eta\right]d\xi. \tag{14}$$

### Numerical illustration: trimethylaluminium in hydrogen

Consider a model of dilute trimethylaluminium in hydrogen above a disc turning at 700 revolutions per minute. The gas is uniform, with assumed values $\nu=30$ cm²/s and $D=10$ cm²/s. The assumed inlet number density of the precursor is $c_\infty=10^{14}$ cm⁻³. The results belong to this model.

The angular speed is $\omega=2\pi\times700/(60\ \mathrm{s})=73.3$ rad/s, and the Schmidt number is $\mathrm{Sc}=3$. Equation (12) gives

$$k_{\mathrm L}=14.0\ \mathrm{cm/s}.$$

This Schmidt number is moderate, so the leading term is compared with the integral formula. Equations (9) and (14), with the same gas properties, give

$$k=10.7\ \mathrm{cm/s}.$$

The Levich value is larger than this by 31.1 percent. The difference measures the effect of applying premise 6 to the model gas. With the finite-Schmidt-number value, the precursor flux is

$$j=k\,c_\infty=1.07 × 10¹⁵\ \mathrm{cm^{-2}\,s^{-1}},$$

the same at every radius of the disc.